## ECE and DISP1: pathway and rate constant from voltammetric peaks

**Model.** Anthracene (A) is reduced in DMF containing excess phenol:

- A + e⁻ ⇌ B, standard potential $E^\circ$, Nernst equilibrium
- B → C, irreversible protonation, pseudo-first-order constant $k$
- ECE: C + e⁻ → P at the electrode, where $c=0$
- DISP1: B + C → A + P in solution, irreversible, constant $k_d$

Diffusion is planar and semi-infinite with one coefficient $D$. Ohmic drop is absent. The scan starts far positive of the peak and runs negative at rate $v>0$; cathodic current is positive.

## Statement

Let $f=Fv/RT$, with $\kappa=k$ for ECE and $\kappa=k/2$ for DISP1. For $\kappa/f\gg1$, electrode area $S$ and bulk concentration $a_\infty$,

$$i_p=2\psi_pFSa_\infty\sqrt{Df},\qquad E_p=E^\circ+\frac{RT}{F}\left[\tfrac12\ln\frac{\kappa}{f}-\xi_p\right],$$

with $\psi_p=$ 0.496 and $\xi_p=$ 0.780. The pathway follows from

$$p=\frac{k_da_\infty}{k^{3/2}}\sqrt f:\quad p\ll1\ \text{(ECE)},\qquad p\gg1\ \text{(DISP1)}.$$

## Problem

These readings are made up for the exercise, at 298.15 K, $a_\infty=$ 2 mol m⁻³ and $S=$ 0.07 cm²:

| $v$ / V s⁻¹ | $E_p-E^\circ$ / mV |
|---|---|
| 0.02 | 77 |
| 0.05 | 65 |
| 0.1 | 57 |
| 0.2 | 47 |

At 0.1 V s⁻¹, $i_p=$ 83 ± 1 µA. Each $E_p$ has an independent standard error $\sigma_r=$ 1 mV; the shared $E^\circ$ has $\sigma_0=$ 1 mV. Assume $k_d=$ 10⁷ m³ mol⁻¹ s⁻¹. Find $D$, $k$ and the pathway.

## Solution

The fitted slope, −29.7 ± 1.4 mV per decade of $v$, agrees within its error with $-(RT/2F)\ln10=$ −29.6 mV.

With the mean shift $\bar\Delta$ and $\bar f$ formed from the geometric mean of $v$,

$$\kappa=\bar f\exp\left[2\left(\frac{F\bar\Delta}{RT}+\xi_p\right)\right],$$

which gives 1490 s⁻¹. The peaks fix $\kappa$, so two candidates remain. At the slowest scan:

- ECE: $k=\kappa$ gives $p=$ 308, contradicting $p\ll1$.
- DISP1: $k=2\kappa$ gives $p=$ 109, consistent with $p\gg1$.

For the assumed $k_d$ the pathway is therefore DISP1, with **$k=$ 2970 ± 260 s⁻¹**. The current gives **$D=$ 9.87 × 10⁻⁶ ± 2.4 × 10⁻⁷ cm² s⁻¹**. At the fastest scan $\kappa/f=$ 191.

## Proof

**Reaction layer.** Since $\kappa/f\gg1$, B is stationary in a thin layer. Let $b_0$ be its electrode concentration and $J$ the flux of A entering the layer from outside.

*ECE.* $Db''=kb$ gives $b=b_0e^{-x\sqrt{k/D}}$ and $c=b_0-b$. A and C each reach the electrode with flux $J=\sqrt{kD}\,b_0$, so $i=2FSJ$.

*DISP1.* Stationary C makes $Db''=2kb$, so $i/FS=\sqrt{2kD}\,b_0$. Regeneration supplies $\int_0^\infty kb\,dx=\sqrt{kD/2}\,b_0$ of this. The remainder is $J=\sqrt{kD/2}\,b_0$, and again $i=2FSJ$.

**Peak.** Both cases read $J=\sqrt{\kappa D}\,b_0$. Put $J=\psi a_\infty\sqrt{Df}$ and $\xi=\frac12\ln(\kappa/f)-F(E-E^\circ)/RT$. Near the peak $b_0/a_0=e^{\xi}\sqrt{f/\kappa}\ll1$, so $a$ is uniform across the layer. The Nernst law and diffusion give

$$\psi(\xi)=e^{\xi}\left[1-\frac1{\sqrt\pi}\int_0^\infty\frac{\psi(\xi-u)}{\sqrt u}\,du\right].$$

Because $\pi^{-1/2}\int_0^\infty e^{-ju}u^{-1/2}du=j^{-1/2}$,

$$\psi=\sum_{j\ge1}\frac{(-1)^{j-1}e^{j\xi}}{\sqrt{(j-1)!}},$$

whose maximum is $\psi_p$ at $\xi_p$.

**Pathway.** ECE requires $k_dc\ll k$. As $c$ rises to $b_0$, this means $k_db_0/k=p\psi\ll1$. DISP1 requires C to react within a distance $\sqrt{D/k_db_0}$ much shorter than the layer thickness $\sqrt{D/2k}$. The squared ratio is $\sqrt2/(p\psi)$, hence $p\gg1$.

**Errors.** To first order, with the other inputs taken as error-free,

$$\frac{\sigma_k}{k}=\frac{2F}{RT}\sqrt{\frac{\sigma_r^2}{4}+\sigma_0^2},\qquad\frac{\sigma_D}{D}=\frac{2\sigma_i}{i_p},\qquad\frac{\sigma_p}{p}=\frac32\frac{\sigma_k}{k}.$$

The last is 13 percent, which leaves $p\gg1$ intact.